# Distinguishing first-order from second-order site filling in atomic layer deposition

## The question

A precursor gas is admitted to a surface with a limited number of reactive sites. Let \(N(t)\) be the number of molecules bound per unit area after a time \(t\), \(N_{\rm sat}\) its saturation value, and \(\theta=N/N_{\rm sat}\) the coverage. The molecular flux \(\Phi\) and the initial sticking probability \(s_0\) are constant, and nothing desorbs. Two rate laws are proposed:

\[
\frac{dN}{dt}=s_0\Phi\,(1-\theta)^n,\qquad n=1\ \text{or}\ 2,\qquad \theta(0)=0 .
\]

For \(n=1\) a molecule needs one empty site. For \(n=2\) it needs two, and the sites are taken to be randomly mixed, so that both are empty with probability \((1-\theta)^2\). Both laws have the same \(s_0\Phi\) and the same \(N_{\rm sat}\).

## Part (a)

**Question.** Introduce a dimensionless exposure \(x\) that removes all constants, and find both coverage curves.

**Answer.** Dividing the rate law by \(N_{\rm sat}\) gives \(d\theta/dt=(s_0\Phi/N_{\rm sat})(1-\theta)^n\). With

\[
x=\frac{s_0\Phi\,t}{N_{\rm sat}}\qquad\text{this becomes}\qquad \frac{d\theta}{dx}=(1-\theta)^n .
\]

For \(n=1\), separating the variables and integrating from \(\theta=0\) at \(x=0\) gives \(-\ln(1-\theta)=x\). For \(n=2\), the integral of \((1-\theta)^{-2}\) is \((1-\theta)^{-1}\), so \((1-\theta)^{-1}-1=x\). Hence

\[
\theta_1=1-e^{-x},\qquad \theta_2=1-\frac{1}{1+x}=\frac{x}{1+x}.
\]

Both curves start with slope 1 and tend to 1. They differ in how they approach saturation: the empty fraction falls exponentially in the first case and as \(1/(1+x)\) in the second.

## Part (b)

**Question.** Show that \(D=\theta_1-\theta_2\) has a single maximum for \(x>0\). Find its position to two decimals and its height. How does \(D\) behave for very short and very long exposures?

**Answer.** Subtracting the curves,

\[
D(x)=\frac{1}{1+x}-e^{-x}.
\]

The function \(e^x-1-x\) vanishes at \(x=0\) and has the positive derivative \(e^x-1\) for \(x>0\). Therefore \(e^x>1+x\), and \(D>0\): the first-order curve lies above the other throughout. The derivative is

\[
D'(x)=e^{-x}-\frac{1}{(1+x)^2}=\frac{(1+x)^2-e^x}{e^x(1+x)^2}.
\]

The denominator is positive. Since the logarithm is an increasing function, the numerator has the same sign as

\[
g(x)=2\ln(1+x)-x,\qquad g'(x)=\frac{2}{1+x}-1=\frac{1-x}{1+x}.
\]

Now \(g(0)=0\), \(g\) rises until \(x=1\), and it then falls without bound, because \(x\) outgrows the logarithm. It therefore has one positive root \(x^*\). Before the root \(D\) rises, and after it \(D\) falls, so the maximum is unique and global.

To locate the root, evaluate \(g(2.50)=0.00553\) and \(g(2.52)=-0.00308\). The second derivative \(g''=-2/(1+x)^2\) is negative, so the chord between these points lies below \(g\) and the tangent at 2.50 lies above it. Their zeros enclose the root:

\[
2.50+0.02\,\frac{0.00553}{0.00553+0.00308}=2.5128,\qquad
2.50+\frac{0.00553}{0.42857}=2.5129 .
\]

Thus \(x^*=2.51\). At the root \(e^{-x^*}=(1+x^*)^{-2}\), and the height is

\[
D(x^*)=\frac{1}{1+x^*}-\frac{1}{(1+x^*)^2}=\frac{x^*}{(1+x^*)^2}=0.204 .
\]

The two coverages there are 0.919 and 0.715.

For \(x\ll1\), the expansions \(1/(1+x)=1-x+x^2-\dots\) and \(e^{-x}=1-x+x^2/2-\dots\) give \(D\approx x^2/2\). The common slope cancels, and too few sites are filled for the laws to part. For \(x\gg1\) the exponential is negligible and \(D\approx1/x\), since the first-order surface is practically full and \(D\) is then the empty fraction \(1/(1+x)\) of the second-order one. At \(x=1\) the difference is 0.132, and at \(x=10\) it is 0.091.

If the uncertainty of a coverage measurement does not depend on the coverage, \(x^*\) is therefore the best single exposure for telling these two curves apart.

## Part (c)

**Question.** (i) What does a small exposure error, common to both predictions, do to \(D\) at \(x^*\)? (ii) Suppose that the initial slope is unknown. Which first-order curve \(1-e^{-kx}\) passes through the second-order value at \(x^*\)? Can a second exposure expose the mistake?

**Answer.** (i) An error \(\delta\) changes each coverage by \(\theta_i'(x^*)\,\delta\) to leading order. The condition \(D'(x^*)=0\) says that the two slopes are equal, and their common value is \(e^{-x^*}=0.081\). Both predictions move by \(0.081\,\delta\), so their difference is unchanged to first order in \(\delta\).

(ii) Equating the empty fractions gives

\[
e^{-kx^*}=\frac{1}{1+x^*}\quad\Rightarrow\quad k=\frac{\ln(1+x^*)}{x^*}=\frac12 ,
\]

where the last step uses \(x^*=2\ln(1+x^*)\). A first-order process with half the assumed initial rate is thus indistinguishable from the second-order process at this exposure. One measurement at \(x^*\) decides the order only if the initial rate and the saturation value are both known independently.

A second exposure helps. At \(x=1\) the half-rate curve gives \(1-e^{-0.5}=0.393\), while the second-order curve gives 0.500. The gain is limited, however, because \(k\) can be readjusted to suit all exposures together. Minimizing numerically the largest value of \(|1-e^{-kx}-\theta_2(x)|\) on a fine grid over \(0\le x\le60\), with the saturation value held fixed, gives \(k=0.532\) and a remaining largest difference of 0.102. A free slope therefore halves the greatest available contrast. That difference is reached only near \(x=0.6\) and \(x=6.3\); with the exposures \(x=1\) and \(x^*\) alone, the choice \(k=0.587\) leaves only 0.056 at each.

The initial rate can be taken from short pulses, for which both laws give \(\theta\approx x\), provided that the pressure rises much faster than the pulse lasts or that its rise is included in the exposure. The saturation value needs more care: at \(x=10\) the second-order coverage is still only 0.909, so a pulse of that length would underestimate \(N_{\rm sat}\) by 9%.

## Part (d)

**Question.** Suppose that each molecule needs one site, but that sites differ in relative reactivity \(k\), distributed with density \(e^{-k}\) for \(k\ge0\). Find the mean coverage. What follows for the inference of a mechanism?

**Answer.** Sites of reactivity \(k\) fill independently as \(1-e^{-kx}\). Averaging,

\[
\int_0^\infty e^{-k}\left(1-e^{-kx}\right)dk
=1-\int_0^\infty e^{-k(1+x)}dk
=1-\frac{1}{1+x}=\frac{x}{1+x}.
\]

This is the second-order curve, and the mean reactivity is 1, so the initial slope agrees as well. The reactive sites fill early and leave the sluggish ones, which slows the approach to saturation just as a shortage of empty pairs does. If the flux and the sticking probability of an empty site stay constant, a curve of this shape, followed close to a known saturation value, rules out identical independent sites, but it does not establish that molecules bind to pairs. A short range is not enough even for the first conclusion: if both the initial slope and the saturation value are fitted, the first-order curve \(0.742\,(1-e^{-1.162x})\) stays within about 0.013 of the second-order one up to \(x=2.5\).

## Part (e)

**Question.** An aminosilane pulse meets a flat, hydroxylated SiO2 surface at 573 K and 0.1 Torr. The molecular mass is 174 u, \(s_0=2\times10^{-5}\), the saturated growth is 0.08 nm per cycle and the film density is 2.2 g/cm³. Each bound molecule leaves one silicon atom in the film, and the oxidant step restores the surface completely. Find the pulse length of greatest contrast and the growth per cycle under each law.

**Answer.** For a gas of number density \(n_g=P/k_BT\), the flux onto a wall follows from the Maxwell distribution of the normal velocity \(v\):

\[
\Phi=n_g\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}dv
=n_g\sqrt{\frac{k_BT}{2\pi m}}=\frac{P}{\sqrt{2\pi mk_BT}},
\]

because the integral equals \(k_BT/m\). In SI units,

\[
\Phi=\frac{13.33}{\sqrt{2\pi(2.889\times10^{-25})(7.911\times10^{-21})}}
=1.11\times10^{23}\ \mathrm{m^{-2}\,s^{-1}},
\]

which is \(1.11\times10^{5}\) per nm² per second. The initial uptake rate is \(s_0\Phi=2.22\) per nm² per second.

One SiO2 unit has a mass of 60.08 u, so the film holds 22.05 silicon atoms per nm³, and \(N_{\rm sat}=22.05\times0.08=1.76\) per nm². Then

\[
t^*=x^*\frac{N_{\rm sat}}{s_0\Phi}=2.513\times0.793\ \mathrm{s}=2.0\ \mathrm{s},
\]

a dose of 0.20 Torr s. The growth per cycle is \(0.919\times0.08=0.0735\) nm for first order and \(0.715\times0.08=0.0572\) nm for second order. The difference is 0.0163 nm (0.163 Å) per cycle. If every cycle repeats the same conditions, it adds up to 1.6 nm after 100 cycles.

## Part (f)

**Question.** Which neglected effects could spoil this comparison, and how large are they here?

**Answer.** Unequal site reactivity can remove the contrast altogether, as part (d) shows. Another serious effect concerns the random mixing of sites. If the sites cannot move, pair filling leaves isolated empty sites that no molecule can use. In a random-filling simulation on a periodic square lattice of \(300\times300\) sites, each neighbouring pair was tried at an exponentially distributed random time, as for attempts at a constant rate, and filled if both sites were empty. The lattice jammed at a filled fraction \(\theta_J=0.91\). For a fair comparison the simulated curve \(\theta(x)\) is replaced by \(\theta(\theta_Jy)/\theta_J\), which has unit initial slope and unit saturation in the new exposure \(y\). Its largest distance from the first-order curve is 0.13, against 0.20 for mixed sites.

The supply of gas matters less:

- **Depletion.** A 300 mm wafer in a closed volume of 1 L would use 7.4% of the gas at saturation. Multiplying both rate laws by \(1-0.074\,\theta\) and integrating numerically to the same nominal \(x^*\) gives a difference of 0.201.
- **Pressure rise.** If the pressure approaches its final value as \(1-e^{-t/\tau}\) with \(\tau=0.1\) s, about \(\tau\) of pulse time is lost and the exposure reached is 2.39. Both coverages fall by about 0.011, but their difference falls only from 0.204 to 0.203, as part (c) leads one to expect. A pulse short enough for \(\theta\approx x\) lasts no more than about 0.1 s here, however: at the nominal exposure of such a pulse, \(x=0.126\), the two coverages are already 6% and 11% below \(x\). The pressure rise cuts that exposure to 0.046, so it must be found by integrating the pressure over time.
- **Diffusion to the wafer.** A steady flow \(s_0\Phi\) across a distance \(L\) needs a density drop \(s_0\Phi L/\mathcal D\). For an assumed diffusivity \(\mathcal D=0.05\) m²/s and \(L=1\) cm, this is \(3\times10^{-4}\) of the gas density.

Since no molecule is bound for longer than \(t^*\), desorption removes a fraction of at most \(\nu t^*e^{-E/k_BT}=5\times10^{-5}\) for an assumed binding energy \(E=2\) eV and attempt rate \(\nu=10^{13}\) per second. Weaker binding would raise it steeply. Parasitic growth that does not saturate is more dangerous: at 0.004 nm/s it adds half the difference between the two laws during the pulse, and would place a second-order film midway between the predictions.

The inputs are rough values chosen for illustration. The pulse time \(t^*\) varies inversely with the sticking probability, which should be measured for the precursor and surface at hand. Complete pair filling would need 3.5 hydroxyl groups per nm², which the surface must still carry at 573 K. Hydroxyl groups on a real oxide are neither identical nor certain to mix within two seconds, so the contrast of 0.20 belongs to the idealized laws. For telling the two laws apart on a flat wafer, a pulse of 2 s is a sensible choice with these inputs, provided that the initial rate and the saturated growth have been measured separately.
